# The Clausius-Mossotti relation and the polarization catastrophe: a numerical check

```python
"""
Result under test: for linear point dipoles on cubic sites,
    (eps - 1)/(eps + 2) = n*alpha/(3*eps0),
and the uniform response at fixed macroscopic field diverges at
n*alpha = 3*eps0.
Symbols: n number density, alpha polarizability, eps relative permittivity,
eps0 vacuum permittivity, x = n*alpha/(3*eps0), E macroscopic field,
P polarization, p dipole moment of one site.
Hartree atomic units: eps0 = 1/(4*pi). Lattice sums use unit spacing.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

eps0 = 1.0 / (4.0 * np.pi)


def clausius_mossotti(x):
    return (1.0 + 2.0 * x) / (1.0 - x)


def chain_field(rho, half_length=400):
    """Axial field at distance rho from an endless chain of unit dipoles.
    The far part of the chain is added as an integral."""
    m = np.arange(-half_length, half_length + 1, dtype=float)
    if rho == 0.0:
        m = m[m != 0.0]
    r2 = m**2 + rho**2
    near = np.sum((2.0 * m**2 - rho**2) / r2**2.5)
    z = half_length + 0.5
    return near + 2.0 * z / (z**2 + rho**2)**1.5


def needle_field(staggered=False, c_over_a=1.0, reach=8):
    """Field at a site of a needle-shaped lattice, in units of p/c^3.
    Chains run along c; staggered means neighbouring chains alternate."""
    total = 0.0
    for i in range(-reach, reach + 1):
        for j in range(-reach, reach + 1):
            sign = (-1)**(i + j) if staggered else 1
            total += sign * chain_field(np.hypot(i, j) / c_over_a)
    return total


def ball_field(radius, site):
    """Field at one site from all other unit z-dipoles in a cubic ball."""
    g = np.arange(-radius, radius + 1)
    x, y, z = np.meshgrid(g, g, g, indexing="ij")
    inside = x**2 + y**2 + z**2 <= radius**2
    d = np.stack([x[inside], y[inside], z[inside]], axis=1) - np.array(site)
    r2 = np.sum(d**2, axis=1).astype(float)
    d, r2 = d[r2 > 0], r2[r2 > 0]
    field = 3.0 * d * d[:, 2:3] / r2[:, None]**2.5
    field[:, 2] -= 1.0 / r2**1.5
    return field.sum(axis=0)


# Coulomb field at the centre of the sphere from its bound surface charge.
def ring_field(theta, radius=7.0):
    charge_density = -np.cos(theta)
    ring_area = 2.0 * np.pi * radius**2 * np.sin(theta)
    return -charge_density * ring_area * np.cos(theta) / (
        4.0 * np.pi * eps0 * radius**2)


cavity = quad(ring_field, 0.0, np.pi)[0]
assert abs(cavity - 1.0 / (3.0 * eps0)) < 1e-10

# Dipoles inside a sphere centred on a cubic site cancel.
centre_sum = ball_field(10, (0, 0, 0))
assert np.max(np.abs(centre_sum)) < 1e-10

# At this off-centre site, well inside a large ball, the field is still close
# to zero. Near the stepped surface of a lattice ball the cancellation fails.
off_centre = ball_field(40, (12, 7, 5))
assert np.max(np.abs(off_centre)) < 0.1

# Direct needle sum, with no cavity, against the Lorentz field.
uniform_sum = needle_field()
assert abs(uniform_sum - 1.0 / (3.0 * eps0)) < 1e-6

# Without cubic symmetry a Lorentz factor of one third is not guaranteed;
# this tetragonal lattice deviates from it.
ratio = 1.1
tetragonal_factor = eps0 * needle_field(c_over_a=ratio) / ratio**2
assert abs(tetragonal_factor - 1.0 / 3.0) > 0.01

# The staggered pattern has the stronger feedback in a simple cubic lattice.
staggered_sum = needle_field(staggered=True)
assert staggered_sum > uniform_sum

# Worked example
a, alpha, E = 6.0, 30.0, 1.0e-3
n = 1.0 / a**3
x = n * alpha / (3.0 * eps0)
eps = clausius_mossotti(x)
P = eps0 * (eps - 1.0) * E
p = P / n
E_loc = E + P / (3.0 * eps0)
alpha_c = 3.0 * eps0 / n
n_c = 3.0 * eps0 / alpha
a_c = n_c**(-1.0 / 3.0)
alpha_stag = a**3 / staggered_sum
x_stag = n * alpha_stag / (3.0 * eps0)


def feedback(polarizability, rounds):
    """Dipole after repeated polarization, using the direct lattice sum."""
    moment = 0.0
    for _ in range(rounds):
        moment = polarizability * (E + uniform_sum * moment / a**3)
    return moment


def site_energy(moment, polarizability=alpha, field=E):
    return (moment**2 / (2.0 * polarizability)
            - uniform_sum * moment**2 / (2.0 * a**3) - moment * field)


assert abs(feedback(alpha, 200) / p - 1.0) < 1e-6
assert abs(alpha * E_loc / p - 1.0) < 1e-12
p_min = minimize_scalar(site_energy, bracket=(0.0, 0.1)).x
assert abs(p_min / p - 1.0) < 1e-5

# The lattice sum locates the divergence of the uniform response. Stability
# against uniform polarization changes across it; against the staggered
# pattern this simple cubic lattice is already unstable at both trial values.
alpha_c_lattice = a**3 / uniform_sum
assert abs(n * alpha_c_lattice / eps0 - 3.0) < 1e-6
for factor, stable in ((0.95, True), (1.05, False)):
    trial = factor * alpha_c
    step_ratio = ((feedback(trial, 102) - feedback(trial, 101))
                  / (feedback(trial, 101) - feedback(trial, 100)))
    curvature = (site_energy(1.0, trial, 0.0) + site_energy(-1.0, trial, 0.0)
                 - 2.0 * site_energy(0.0, trial, 0.0))
    assert (step_ratio < 1.0) == stable
    assert (curvature > 0.0) == stable

# A ball in an outer field: macroscopic electrostatics gives P = n*alpha*E0.
# Solve for the inner field from E = E0 - P/(3*eps0), P = eps0*(eps-1)*E.
E0 = E
ball_matrix = np.array([[1.0, 1.0 / (3.0 * eps0)],
                        [-eps0 * (eps - 1.0), 1.0]])
E_ball, P_ball = np.linalg.solve(ball_matrix, np.array([E0, 0.0]))
assert abs(P_ball / (n * alpha * E0) - 1.0) < 1e-10

# SI conversion and a check of the critical condition in SI.
bohr = constants.value("Bohr radius")
alpha_unit = constants.value("atomic unit of electric polarizability")
alpha_c_si = alpha_c * alpha_unit
assert abs(alpha_c_si / (a * bohr)**3 / constants.epsilon_0 - 3.0) < 1e-7
n_c_nm = n_c / (bohr * 1e9)**3

print("LATTICE TESTS (unit spacing, unit dipole, atomic units)")
print(f"cavity surface-charge field for P=1: {cavity:.6f} a.u.")
print(f"direct needle sum, uniform: {uniform_sum:.6f} a.u.")
print(f"direct needle sum, staggered: {staggered_sum:.6f} a.u.")
print(f"largest centre-sum component: {np.max(np.abs(centre_sum)):.1e} a.u.")
print(f"largest off-centre ball component: "
      f"{np.max(np.abs(off_centre)):.4f} a.u.")
print(f"tetragonal c/a: {ratio:.1f} (no unit)")
print(f"tetragonal Lorentz factor: {tetragonal_factor:.4f} (no unit)")
print("WORKED EXAMPLE")
print(f"lattice spacing a: {a:.1f} bohr")
print(f"polarizability alpha: {alpha:.1f} a.u.")
print(f"macroscopic field E: {E:.4f} a.u.")
print(f"number density n: {n:.6f} bohr^-3")
print(f"x = n alpha/(3 eps0): {x:.4f} (no unit)")
print(f"relative permittivity: {eps:.4f} (no unit)")
print(f"permittivity without local field: {1 + 3*x:.4f} (no unit)")
print(f"polarization P: {P:.4e} a.u.")
print(f"dipole moment p: {p:.5f} a.u.")
print(f"local field: {E_loc:.4e} a.u.")
for rounds in (1, 2, 5, 10, 20):
    print(f"dipole after {rounds} rounds: {feedback(alpha, rounds):.5f} a.u.")
print("APPROACH TO THE DIVERGENCE (formula for the uniform response)")
for x_value in (0.5, 0.9, 0.99):
    print(f"permittivity at x={x_value}: "
          f"{clausius_mossotti(x_value):.2f} (no unit)")
print("CRITICAL VALUES")
print(f"critical alpha at this density: {alpha_c:.3f} a.u.")
print(f"same in SI: {alpha_c_si:.4e} C^2 m^2 J^-1")
print(f"critical density at this alpha: {n_c:.6f} bohr^-3")
print(f"same density: {n_c_nm:.2f} nm^-3")
print(f"critical cubic spacing at this alpha: {a_c:.3f} bohr")
print(f"staggered-limit alpha at this density: {alpha_stag:.3f} a.u.")
print(f"x at the staggered limit: {x_stag:.4f} (no unit)")
print("BALL IN AN OUTER FIELD OF THE SAME SIZE AS E")
print(f"macroscopic field inside: {E_ball:.4e} a.u.")
print(f"polarization: {P_ball:.4e} a.u.")
print("OK")
```

Running it gives:

```
LATTICE TESTS (unit spacing, unit dipole, atomic units)
cavity surface-charge field for P=1: 4.188790 a.u.
direct needle sum, uniform: 4.188790 a.u.
direct needle sum, staggered: 5.353577 a.u.
largest centre-sum component: 8.2e-15 a.u.
largest off-centre ball component: 0.0004 a.u.
tetragonal c/a: 1.1 (no unit)
tetragonal Lorentz factor: 0.2391 (no unit)
WORKED EXAMPLE
lattice spacing a: 6.0 bohr
polarizability alpha: 30.0 a.u.
macroscopic field E: 0.0010 a.u.
number density n: 0.004630 bohr^-3
x = n alpha/(3 eps0): 0.5818 (no unit)
relative permittivity: 5.1732 (no unit)
permittivity without local field: 2.7453 (no unit)
polarization P: 3.3209e-04 a.u.
dipole moment p: 0.07173 a.u.
local field: 2.3911e-03 a.u.
dipole after 1 rounds: 0.03000 a.u.
dipole after 2 rounds: 0.04745 a.u.
dipole after 5 rounds: 0.06695 a.u.
dipole after 10 rounds: 0.07141 a.u.
dipole after 20 rounds: 0.07173 a.u.
APPROACH TO THE DIVERGENCE (formula for the uniform response)
permittivity at x=0.5: 4.00 (no unit)
permittivity at x=0.9: 28.00 (no unit)
permittivity at x=0.99: 298.00 (no unit)
CRITICAL VALUES
critical alpha at this density: 51.566 a.u.
same in SI: 8.5021e-40 C^2 m^2 J^-1
critical density at this alpha: 0.007958 bohr^-3
same density: 53.70 nm^-3
critical cubic spacing at this alpha: 5.009 bohr
staggered-limit alpha at this density: 40.347 a.u.
x at the staggered limit: 0.7824 (no unit)
BALL IN AN OUTER FIELD OF THE SAME SIZE AS E
macroscopic field inside: 4.1822e-04 a.u.
polarization: 1.3889e-04 a.u.
OK
```
